\section*{How a Specular Electron Beam Counts Growing Layers}

\section{What the beam can see}

\textbf{Q.} A film grows on a flat crystal, and an electron beam strikes it at glancing incidence. You say that the mirror-reflected spot reveals how full the top layer is. The islands have unknown shapes and positions. How can one spot know the coverage?

\textbf{A.} Start with single (kinematic) scattering. Let the incident and outgoing wavevectors have length $k$ in vacuum and make the same glancing angle $\theta$ with the surface. With $z$ pointing upward,
\begin{align}
\mathbf k_{\rm in}&=(k\cos\theta,\,0,\,-k\sin\theta),\\
\mathbf k_{\rm out}&=(k\cos\theta,\,0,\,k\sin\theta),\\
\mathbf q&=\mathbf k_{\rm out}-\mathbf k_{\rm in}=(0,\,0,\,2k\sin\theta).
\end{align}
A scatterer at $\mathbf r$ contributes a phase factor $e^{-i\mathbf q\cdot\mathbf r}=e^{-iq_z z}$. Its lateral position has dropped out. In this model the coherent specular amplitude depends on the heights of the columns, and not on where the columns stand.

Let the crystal grow by whole cells of height $d$. Raising a column by one cell changes its phase by
\begin{equation}
\phi=q_zd=2kd\sin\theta .
\end{equation}

\textbf{Q.} The beam also enters the crystal. A new cell adds scattering, but the old crystal below it still scatters. You cannot treat the surface as two bare mirrors.

\textbf{A.} Then include the buried cells. Let one cell have amplitude $f$, which contains the interference between all its atoms. Let each covering cell multiply the amplitude from below by $a$, with $0<a<1$. I assume that this attenuation depends on the cells in the same column alone. Cells in an uncovered column sit at heights $0,-d,-2d,\ldots$, so its amplitude is
\begin{equation}
S=f\sum_{n=0}^{\infty}a^n e^{in\phi}=\frac{f}{1-ae^{i\phi}} .
\end{equation}
The exponent is positive because $z=-nd$. The geometric series converges because $a<1$.

A column with one extra cell has that cell's amplitude $fe^{-i\phi}$, plus the old column weakened by $a$:
\begin{align}
S_{\rm covered}&=fe^{-i\phi}+aS
=fe^{-i\phi}+\frac{af}{1-ae^{i\phi}}\\
&=f\,\frac{e^{-i\phi}(1-ae^{i\phi})+a}{1-ae^{i\phi}}
=f\,\frac{e^{-i\phi}-a+a}{1-ae^{i\phi}}
=e^{-i\phi}S .
\end{align}
The buried crystal has not been ignored. The covered column is the same semi-infinite column moved upward, so its whole amplitude acquires one phase factor. This requires the new cell to have the same contents and termination as the old ones.

\section{From heights to intensity}

\textbf{Q.} Suppose a fraction $c$ of the columns is covered. What intensity follows?

\textbf{A.} Average the amplitudes first, since the columns scatter coherently:
\begin{equation}
\frac{A}{S}=(1-c)+ce^{-i\phi}.
\end{equation}
Let $I_0=|S|^2$ be the flat-surface intensity at the same angle. Multiplying the ratio by its complex conjugate gives
\begin{align}
\frac I{I_0}
&=(1-c)^2+c^2+c(1-c)(e^{i\phi}+e^{-i\phi})\\
&=1-2c+2c^2+2c(1-c)\cos\phi\\
&=1-2c(1-c)(1-\cos\phi)\\
&=1-4c(1-c)\sin^2(\phi/2). \label{general}
\end{align}
The last line uses $1-\cos\phi=2\sin^2(\phi/2)$. At antiphase, $\phi=(2m+1)\pi$ with integer $m\geq0$, the squared sine is one. Hence
\begin{equation}
\boxed{\frac I{I_0}=1-4c+4c^2=(1-2c)^2.} \label{law}
\end{equation}
Covered and uncovered columns then have opposite signs. At half coverage they cancel. If instead $\phi$ is a multiple of $2\pi$, the two kinds of column add in phase, $I=I_0$ at every coverage, and this model gives no oscillation. With strong scattering and small islands, treated below, the signal can oscillate at these angles too.

\textbf{Q.} Energy does not vanish at half coverage. Where did the scattering go?

\textbf{A.} Into directions with lateral momentum transfer. Take $N$ columns at lattice positions $\mathbf R_j$, with heights $h_jd$, and define
\begin{equation}
B(\mathbf K)=\sum_{j=1}^{N}e^{-i\mathbf K\cdot\mathbf R_j}e^{-i\phi h_j}.
\end{equation}
Sum $|B|^2$ over the $N$ lateral wavevectors $\mathbf K$ allowed by periodic boundaries, at fixed $q_z$. The sum over $\mathbf K$ of $e^{-i\mathbf K\cdot(\mathbf R_j-\mathbf R_l)}$ is $N$ for $j=l$ and zero otherwise, so
\begin{equation}
\sum_{\mathbf K}|B(\mathbf K)|^2
=N\sum_{j=1}^{N}|e^{-i\phi h_j}|^2=N^2 .
\end{equation}
At antiphase the specular term is $|B(0)|^2=N^2(1-2c)^2$. Within this sum the diffuse fraction is therefore $1-(1-2c)^2=4c(1-c)$, which is one at half coverage. The sum is not an exact energy balance, because at fixed beam energy $q_z$ changes with the lateral momentum transfer. Island shapes affect how this part is distributed in angle. A detector that collects some of it will not record a zero.

\section{From coverage to time}

\textbf{Q.} You have one partly filled layer. A film has many layers. Why should the signal repeat?

\textbf{A.} Perfect layer-by-layer growth means that no cell enters a new layer before the previous one is complete. At a constant rate of $R$ layers per unit time, starting from a flat surface,
\begin{equation}
c(t)=Rt-\lfloor Rt\rfloor ,
\end{equation}
where the brackets denote the integer part. Completed layers multiply every column by the same phase, which disappears from the intensity. The period is $1/R$. Within it,
\begin{equation}
\frac{d}{dc}(1-2c)^2=-4(1-2c),
\end{equation}
so the slope is $+4$ per layer just before completion and $-4$ just after it. The maxima are sharp corners. The mean over a period is
\begin{equation}
\int_0^1(1-4c+4c^2)\,dc=1-2+\frac43=\frac13 .
\end{equation}

I tested this with 400 columns and $a=0.8$. Two layers were deposited cell by cell, each cell going to a randomly chosen lowest column, and the contents of the columns were summed explicitly. The largest difference from Eq.~\eqref{law} was $5.1\times10^{-8}$ of the flat intensity. The one-cell differences at completion gave slopes of $3.990$ and $-3.990$. They fall short of 4 by $4/400=0.01$ because a step of $1/400$ layer is finite.

\textbf{Q.} Give me an angle and a time that a grower could use.

\textbf{A.} Consider growth in the regime of LaMnO$_3$ films, with rough round parameters: $d=0.39$ nm, a 20 keV beam and $R=0.020$ layers/s. The cell contains a LaO plane and a MnO$_2$ plane. Both belong to $f$, so their different scattering strengths cancel from $I/I_0$ when whole cells are added.

For kinetic energy $E$ and electron rest energy $m_ec^2$ (here $c$ is the speed of light), the relativistic wavelength is
\begin{equation}
\lambda=\frac{hc}{\sqrt{E^2+2Em_ec^2}}=8.589\ {\rm pm}.
\end{equation}
Choose the second antiphase angle, $\phi=3\pi$. Since $k=2\pi/\lambda$, the condition is $4\pi d\sin\theta/\lambda=3\pi$, and
\begin{equation}
\sin\theta=\frac{3\lambda}{4d}
=\frac{3(0.008589\ {\rm nm})}{4(0.39\ {\rm nm})}=0.0165,
\qquad \theta=0.946^\circ .
\end{equation}
The period is $1/0.020=50$ s, and the film thickens by $0.39\times0.020\times60=0.468$ nm/min. After 5 s, $c=0.10$ and $I/I_0=0.80^2=0.64$. After 12.5 s it is $0.50^2=0.25$, and after 25 s it is zero. At 37.5 s it is again 0.25. An intensity between zero and $I_0$ thus allows two coverages, $c=(1\pm\sqrt{I/I_0})/2$, and the time history selects between them.

\section{Imperfect surfaces and beams}

\textbf{Q.} Real layers do not wait politely for one another. How costly is a little early nucleation?

\textbf{A.} Let $p_j$ be the fraction of columns whose top is at level $j$. Averaging their amplitudes at antiphase gives
\begin{equation}
\frac I{I_0}=\left|\sum_jp_je^{-ij\phi}\right|^2
=\left[\sum_j(-1)^jp_j\right]^2 .
\end{equation}
Suppose exactly one layer has been deposited, but a fraction $s$ of it sits in the second level, with $s\leq1/2$. The first level is then filled to $1-s$ and the second to $s$. The exposed fractions are $p_0=s$, $p_1=(1-s)-s=1-2s$ and $p_2=s$, so
\begin{equation}
\frac I{I_0}=[s-(1-2s)+s]^2=(1-4s)^2 .
\end{equation}
For $s=0.05$ this is $0.80^2=0.64$. Misplacing one twentieth of a layer removes 36\% of the intensity expected at completion.

\textbf{Q.} And if the surface is perfect but the beam is not?

\textbf{A.} At half coverage Eq.~\eqref{general} gives $I/I_0=1-\sin^2(\phi/2)=\cos^2(\phi/2)$. Write $\phi=3\pi+\delta$. Then $\cos^2(3\pi/2+\delta/2)=\sin^2(\delta/2)$. An angular error of $0.10^\circ=0.00175$ rad gives, with $k=731.6$ nm$^{-1}$ and $\cos\theta\simeq1$,
\begin{equation}
\delta\simeq2kd\cos\theta\,\Delta\theta
\simeq2(731.6)(0.39)(0.00175)\simeq1.0 .
\end{equation}
The half-coverage intensity becomes 0.228 instead of zero, relative to a flat surface at the same shifted angle.

For a Gaussian beam divergence, let $\sigma$ be the rms spread of $\delta$. Since $\sin^2(\delta/2)=(1-\cos\delta)/2$ and $\langle\cos\delta\rangle=e^{-\sigma^2/2}$, the mean at half coverage is $(1-e^{-\sigma^2/2})/2$. This treats the flat-surface intensity as constant over the spread. A divergence of 0.50 mrad gives $\sigma=0.285$ and a minimum of 0.020.

\textbf{Q.} You also assumed that the whole illuminated surface scatters coherently.

\textbf{A.} Suppose instead that it consists of patches whose intensities add. A patch has coverage $c_p$, with mean $c$. Using $\langle c_p^2\rangle=c^2+\operatorname{Var}(c_p)$,
\begin{equation}
\langle(1-2c_p)^2\rangle=1-4c+4\langle c_p^2\rangle
=(1-2c)^2+4\operatorname{Var}(c_p).
\end{equation}
If a patch contains $n$ independent blocks, each filled with probability $c$, the variance is $c(1-c)/n$. A square patch 100 nm wide with blocks 10 nm wide has $n=100$. The half-coverage intensity is then $4(0.25)/100=0.010$. This number assumes single scattering. Blocks of 10 nm are too short along the beam for Eq.~\eqref{law} to hold under strong scattering, as the next section explains.

Thermal motion acts differently. If the cells have independent Gaussian vertical displacements, all of rms size $u$, each mean amplitude is multiplied by $e^{-q_z^2u^2/2}$, and the intensity by $e^{-q_z^2u^2}$. For $q_z=24.17$ nm$^{-1}$ and a rough $u=0.010$ nm the factor is 0.943. It lowers the coherent signal at all coverages equally and cancels from $I/I_0$.

\section{When single scattering fails}

\textbf{Q.} My main objection remains. Slow motion normal to the surface means strong scattering. Why should a kinematic formula survive?

\textbf{A.} For wide terraces it can survive even though the kinematic assumption does not. Let $x$ increase into the crystal and $k_z=k\sin\theta$. For a laterally uniform potential $V(x)$, the normal part of the wave obeys
\begin{equation}
\psi''+[k_z^2-U(x)]\psi=0,\qquad U=\frac{2\gamma m_eV}{\hbar^2},
\end{equation}
where $\gamma$ is the relativistic mass factor. Outside a crystal whose surface is at $x=0$, $\psi=e^{ik_zx}+re^{-ik_zx}$. Moving the crystal outward by $d$ replaces $\psi(x)$ by
\begin{equation}
\psi(x+d)=e^{ik_zd}\left[e^{ik_zx}+re^{-2ik_zd}e^{-ik_zx}\right].
\end{equation}
The reflection amplitude changes from $r$ to $re^{-i\phi}$, whatever multiple scattering is contained in $r$. The phase involves the vacuum value of $k_z$, so refraction does not shift the antiphase angle. If edge scattering and shadowing are negligible, averaging these terrace amplitudes gives Eq.~\eqref{law} again.

\textbf{Q.} How wide is wide?

\textbf{A.} A ray at angle $\theta$ travels $d/\tan\theta=23.6$ nm along the surface while descending one step height. Terraces must be much longer than that along the beam for edges and shadows to be minor. This is a ray estimate of a lower limit. With strong scattering, terraces only a few times this length can still depart markedly from Eq.~\eqref{law}. This length does not set the width needed across the beam. Islands much shorter than that along the beam generally need another description. A simple one gives the partial layer the laterally averaged potential $cV$ and neglects diffuse scattering. I call this the narrow-island model. It assumes that every line along the beam crosses the same covered fraction $c$ within a short distance. Small islands in aligned rows can break this assumption, because some lines cross many islands and others cross none.

In the weak-potential limit this description also gives the kinematic law. To first order, reflection is linear in the potential, so the partial layer contributes $cfe^{-i\phi}$. Absorption is part of the potential and becomes weak with it, so $a\to1$ and $S\to f/(1-e^{i\phi})$. Away from $\phi=2\pi m$,
\begin{equation}
\frac{S+cfe^{-i\phi}}S
=1+ce^{-i\phi}(1-e^{i\phi})
=1-c+ce^{-i\phi}.
\end{equation}

\textbf{Q.} And for a potential of realistic strength?

\textbf{A.} The normal energy here is $\hbar^2k_z^2/(2\gamma m_e)=5.35$ eV, while a rough mean inner potential is an attraction of 15 eV. The potential is not weak. I solved the wave equation for a semi-infinite crystal at $\phi=3\pi$. Each cell had two Gaussian planes, at one quarter and three quarters of its height, with weights 0.6 and 0.4 and rms width 0.030 nm. The mean depth was 15 eV, and an absorptive imaginary part was 0.10 of the real part.

With this potential multiplied by $10^{-4}$, the narrow-island result differed from $(1-2c)^2$ by at most $3.0\times10^{-5}$ of the flat intensity. At full strength, $I/I_0$ was 6.0, 6.3 and 3.4 at $c=0.25$, $0.50$ and $0.75$. The largest value on a coverage grid of 0.01 was 6.6, at $c=0.39$. The kinematic minimum has become a region of high intensity, and the curve is no longer symmetric about half coverage. The flat surface reflects 9.1\% in this model, so a sixfold increase does not exceed the incident flux. The calculation does not isolate the cause of the maximum.

\textbf{Q.} Then what may I trust when I watch a LaMnO$_3$ film grow?

\textbf{A.} Real growth can break several assumptions. Of the departures calculated here, the wave calculation shows the largest change: at half coverage the predicted ratio moves from 0 to about 6 if islands are narrow and the averaged model applies. That number belongs to the rough potential, the chosen termination and this one angle. It is a ratio to the flat-surface reflectivity and changes strongly with each of them, so it is not a prediction for a particular film. Depositing LaO and MnO$_2$ separately also breaks the assumption of whole cells, because the termination then changes within a period.

The period is safer than the shape. Completing a layer of identical cells restores the same semi-infinite crystal, moved by $d$, and therefore the same reflectivity, even with strong scattering. If growth is layer by layer, the islands develop alike in each layer and the other conditions stay fixed, the signal repeats once per cell layer. With strong scattering one period can contain more than one maximum, so the repeat of the whole pattern, and not the count of peaks, gives the rate. On a substrate of another material the first layers can differ, until the film is thick enough to hide the substrate from the beam. Reading $c$ within a period from Eq.~\eqref{law} needs more: the antiphase angle, a small beam divergence, coherent patches large enough to have nearly equal coverages, a detector that rejects diffuse scattering, and terraces that are long enough along the beam, because the scattering here is not weak. The last two conditions compete. A terrace pattern of period $L$ along the beam transfers $K=2\pi/L$. At fixed $k$ this changes $k_z^2$ by about $2kK$, so the exit angle shifts by about $K/k_z$. For $L=500$ nm and $k_z=12.1$ nm$^{-1}$ the shift is only about 1.0 mrad, twice the divergence used above. The numerical output lists the values for this example.

\section*{Computed results}
\begin{verbatim}
Cell height: 0.39 nm
Beam energy: 20 keV
Wavelength: 8.589 pm
Vacuum wavenumber: 731.6 nm^-1
Glancing angle, phi = 3 pi: 0.946 degrees
Momentum transfer q_z: 24.17 nm^-1
Terrace phase / pi: 3.0000
Growth rate: 0.020 layers/s = 0.468 nm/min
Oscillation period: 50.0 s
t = 0.0 s, c = 0.00: I/I_flat = 1.0000
t = 5.0 s, c = 0.10: I/I_flat = 0.6400
t = 12.5 s, c = 0.25: I/I_flat = 0.2500
t = 25.0 s, c = 0.50: I/I_flat = 0.0000
t = 37.5 s, c = 0.75: I/I_flat = 0.2500
t = 50.0 s, c = 1.00: I/I_flat = 1.0000
Mean over one period: 0.3333
Slope before completion: 3.990 per layer
Slope after completion: -3.990 per layer
Sites in deposition test: 400
Largest error in deposition test: 5.1e-08
Misplaced fraction: 0.05 layer
Maximum with misplaced cells: 0.640
Angular misset: 0.10 degrees
Half-coverage intensity with misset: 0.228
Beam divergence, rms: 0.50 mrad
Phase spread, rms: 0.285 rad
Half-coverage intensity with divergence: 0.0199
Coherent patch width: 100 nm
Independent block width: 10 nm
Half-coverage intensity from patches: 0.0100
Thermal displacement, rms: 0.010 nm
Common thermal intensity factor: 0.943
Ray run per step height: 23.6 nm
Normal energy: 5.35 eV
Model inner potential: 15.0 eV
Model absorption ratio: 0.10
Model plane width, rms: 0.030 nm
Model plane weights: 0.6, 0.4
Flat-surface model reflectivity: 9.102e-02
Weak-potential largest error: 3.0e-05
Wide-terrace largest error: 3.8e-15
Narrow islands, c = 0.25: I/I_flat = 6.0142
Narrow islands, c = 0.50: I/I_flat = 6.2685
Narrow islands, c = 0.75: I/I_flat = 3.4320
Narrow-island minimum: 0.9947 at c = 0.99
Narrow-island maximum: 6.5852 at c = 0.39
\end{verbatim}
